# Self-Consistent Harmonic Frequency of a Double-Well Lattice Mode

## The physical situation

A harmonic lattice calculation for a high-symmetry crystal can return an imaginary phonon frequency. The energy then falls when the atoms move along that mode and rises again at larger displacement: the mode sits on top of a double well. The crystal may nevertheless be undistorted at the temperature of use, with a real soft-mode frequency and a large permittivity. The question is how thermal and zero-point motion can turn a negative curvature into a positive one, and how far the resulting frequency can be trusted.

Take first a single mode with coordinate $x$ and mass $m$, uncoupled from all others:

$$H=\frac{p^2}{2m}+V(x),\qquad V(x)=-\frac{a x^2}{2}+\frac{b x^4}{4},\qquad a,b>0 .$$

The minima lie at $x=\pm\sqrt{a/b}$, at a depth $a^2/4b$ below $V(0)=0$. The bare curvature at the centre is $-a$.

## A bound on the free energy

Compare $H$ with a trial oscillator

$$H_t=\frac{p^2}{2m}+\frac K2(x-x_0)^2,\qquad K=m\Omega^2,$$

with adjustable stiffness $K$ and centre $x_0$. Let $|i\rangle$, $e_i$, $p_i$ be the eigenstates, energies and thermal probabilities of $H_t$, and $|j\rangle$, $E_j$, $w_j$ those of $H$. The overlaps $O_{ij}=|\langle i|j\rangle|^2$ sum to one over either index. Since $\ln y\ge 1-1/y$ for $y>0$,

$$\sum_{ij}p_iO_{ij}\ln\frac{p_i}{w_j}\ \ge\ \sum_{ij}O_{ij}(p_i-w_j)=1-1=0 .$$

With $\beta=1/kT$, $\ln p_i=\beta(F_0-e_i)$ and $\ln w_j=\beta(F-E_j)$, where $F_0$ and $F$ are the free energies of $H_t$ and $H$. Also $\sum_{ij}p_iO_{ij}E_j=\langle H\rangle$, where angle brackets denote the average in the trial state. The left side is therefore $\beta(F_0-\langle H_t\rangle-F+\langle H\rangle)$, and

$$F\le F_t\equiv F_0+\langle H-H_t\rangle=F_0+\langle V\rangle-\tfrac12K\langle (x-x_0)^2\rangle .$$

This is the Gibbs-Bogoliubov inequality. The best trial oscillator is the one that minimizes $F_t$.

## The trial density is Gaussian

Write $y=x-x_0=\ell(\hat d+\hat d^\dagger)$ with $\ell^2=\hbar/2m\Omega$ and $[\hat d,\hat d^\dagger]=1$. The trial density matrix $\rho$ is proportional to $q^{\hat n}$, with $\hat n=\hat d^\dagger\hat d$ and $q=e^{-\beta\hbar\Omega}$. Because $\hat d$ lowers $\hat n$ by one, $\hat d\rho=q\rho\hat d$.

Define $G(k)=\langle e^{iky}\rangle$. From $[\hat d,y]=\ell$ follows $[\hat d,e^{iky}]=ik\ell e^{iky}$. Cyclic permutation under the trace gives

$$\langle e^{iky}\hat d\rangle=q\langle \hat d e^{iky}\rangle=q\left(\langle e^{iky}\hat d\rangle+ik\ell G\right)
\ \Rightarrow\ \langle e^{iky}\hat d\rangle=ik\ell\,\bar n\,G,\quad \bar n=\frac{q}{1-q}.$$

Taking the complex conjugate and replacing $k$ by $-k$ gives $\langle\hat d^\dagger e^{iky}\rangle=ik\ell\bar nG$. Moving $\hat d^\dagger$ to the right adds the commutator $[e^{iky},\hat d^\dagger]=ik\ell e^{iky}$, so $\langle e^{iky}\hat d^\dagger\rangle=ik\ell(\bar n+1)G$. Hence

$$G'(k)=i\langle e^{iky}y\rangle=i\ell\cdot ik\ell(2\bar n+1)G=-ksG,$$

$$s=\ell^2(2\bar n+1)=\frac{\hbar}{2m\Omega}\coth\frac{\hbar\Omega}{2kT}.$$

With $G(0)=1$ the solution is $G=e^{-sk^2/2}$, a Gaussian. Comparing powers of $k$ gives $\langle y^2\rangle=s$ and $\langle y^4\rangle/24=s^2/8$, so $\langle y^4\rangle=3s^2$. Odd moments vanish.

## The self-consistency condition

Put $x=x_0+y$ into the potential:

$$U(x_0,s)\equiv\langle V\rangle=-\frac a2(x_0^2+s)+\frac b4(x_0^4+6x_0^2s+3s^2).$$

Its derivative with respect to $s$ is

$$\frac{\partial U}{\partial s}=\frac12\left[-a+3b(x_0^2+s)\right]=\frac12\langle V''\rangle ,$$

because $V''=-a+3bx^2$. For the oscillator, $F_0=kT\ln[2\sinh(\hbar\Omega/2kT)]$ and $d\Omega/dK=1/2m\Omega$, so

$$\frac{dF_0}{dK}=\frac{\hbar}{2}\coth\!\left(\frac{\hbar\Omega}{2kT}\right)\frac1{2m\Omega}=\frac s2 .$$

Now differentiate $F_t=F_0-Ks/2+U$ at fixed $x_0$, with $s'=\partial s/\partial K$:

$$\frac{\partial F_t}{\partial K}=\frac s2-\frac s2-\frac{Ks'}2+\frac{s'}2\langle V''\rangle=\frac{s'}2\left(\langle V''\rangle-K\right).$$

Both $1/\Omega$ and the hyperbolic cotangent fall as $\Omega$ rises (at $T=0$ the latter is 1), so $s'<0$ and the bracket must vanish. For a centred trial state, $x_0=0$,

$$\boxed{\,m\Omega^2=-a+3bs\,}$$

The mean square $s$ is that of the trial oscillator itself, including zero-point motion. It is not a displacement measured or computed separately. Physically, the particle feels the curvature of $V$ averaged over its own spread, and the outer walls curve upwards.

The difference $-a+3bs(K)-K$ decreases steadily from $+\infty$ at $K\to0$, where $s$ diverges, to $-\infty$ at large $K$. There is thus one positive root. Since $s'<0$, $\partial F_t/\partial K$ is negative below it and positive above it: the root is a minimum. Raising $T$ raises $s$ at fixed $K$, so the root moves up and the mode hardens on heating.

This holds for an isolated mode at any well depth. A positive $\Omega$ by itself is therefore weak evidence of stability, as the deep well below shows.

## Limits

**Classical motion**, $kT\gg\hbar\Omega$. Here $s=kT/K$, and multiplying the condition by $K$ gives $K^2+aK-3bkT=0$, so

$$K=\frac{-a+\sqrt{a^2+12bkT}}2 .$$

At high temperature $K\to\sqrt{3bkT}$ and $\Omega\propto T^{1/4}$.

**Zero temperature.** Here $s=\hbar/2\sqrt{mK}$. In a deep well $K\ll a$, so $3bs\approx a$, which gives $\hbar\Omega\approx3b\hbar^2/2ma$. The frequency is small but does not vanish.

## Response to a field, and displaced states

Let $K$ be optimized at each $x_0$. Because $\partial F_t/\partial K=0$ there, the total derivative with respect to $x_0$ equals the partial one:

$$\frac{dF_t}{dx_0}=x_0\left(-a+3bs+bx_0^2\right).$$

At $x_0=0$ its slope is $-a+3bs=K$. The centred state is thus a local minimum in $x_0$ too, and a small force $f$ shifts the centre by $f/K$.

Suppose each cell of volume $v$ carries one such mode of charge $Ze$. A macroscopic field $E$ exerts the force $ZeE$, and the polarization is $Zex_0/v$. The ionic part of the relative permittivity, to be added to the electronic part, is

$$\varepsilon_{\rm ion}=\frac{Z^2e^2}{\varepsilon_0vK}.$$

A stationary point with $x_0\ne0$ requires $bx_0^2=a-3bs$. Inserting this in $K=-a+3b(s+x_0^2)$ gives $K=-bx_0^2+3bx_0^2$, that is,

$$K=2bx_0^2=2(a-3bs).$$

At $T=0$ this reads $K+g/\sqrt K=2a$ with $g=3b\hbar/\sqrt m$. The left side is smallest where $1=g/2K^{3/2}$, at $K_*=(g/2)^{2/3}$, and its value there is $K_*+2K_*=3K_*$. A solution needs $3K_*\le2a$, or

$$\frac{b\hbar}{\sqrt m\,a^{3/2}}\le\left(\frac23\right)^{5/2}.$$

If this fails at $T=0$, it also fails on heating, because $K+6bs$ grows with $T$ at fixed $K$. The centred state is then the sole stationary point, and since $F_t$ rises at large $|x_0|$, it is the global minimum.

## Worked example: a shallow well

Take $m=20$ u, $a=1$ eV/Å$^2$ and $b=100$ eV/Å$^4$. The minima are at $\pm0.10$ Å, only 2.5 meV deep. The bare phonon energy is imaginary, with modulus 14.5 meV. The mass enters through $\hbar^2/m=2.090\times10^{-4}$ eV Å$^2$.

At $T=0$ the self-consistent energy is $\hbar\Omega=15.05$ meV (121 cm$^{-1}$). To verify it:

$$s=\frac{\hbar^2/m}{2\hbar\Omega}=\frac{2.090\times10^{-4}}{2\times0.01505}=0.00694\ \text{Å}^2,$$

$$K=-1+300\times0.00694=1.08\ \text{eV/Å}^2 .$$

Zero-point motion alone makes the curvature positive. Displaced states at $T=0$ would need $b\le25.1$ eV/Å$^4$ at this $a$ and $m$, so none exists here.

At 300 K, $K=2.41$ eV/Å$^2$ and $\hbar\Omega=22.5$ meV (181 cm$^{-1}$). The classical formula gives 2.33 eV/Å$^2$, about 3% lower.

Numerical diagonalization of the same one-mode Hamiltonian measures the error of the Gaussian trial state. At $T=0$ the first excitation energy is 13.2 meV, so $\hbar\Omega$ is 14% too high relative to it. The static stiffness, obtained from the mean displacement under a small force, is 0.858 eV/Å$^2$ at $T=0$ and 1.93 eV/Å$^2$ at 300 K. The self-consistent values are 26% and 25% higher.

Heating to 400 K hardly reduces the error in the stiffness, which is still 24% there. In the classical high-temperature limit the quartic term dominates, and with $x=(kT/b)^{1/4}u$ the true density becomes proportional to $e^{-u^4/4}$. Its shape no longer depends on $T$ and is not Gaussian, so the relative error tends to a constant instead of vanishing. The true static stiffness is then $kT/\langle x^2\rangle=\sqrt{bkT}/\langle u^2\rangle$ with $\langle u^2\rangle=2\Gamma(3/4)/\Gamma(1/4)\approx0.676$, or $1.48\sqrt{bkT}$. The self-consistent value $\sqrt{3bkT}$ is about 17% higher.

## A deep well: where the frequency misleads

Keep $a$ and $m$, and lower $b$ to 6.25 eV/Å$^4$. The minima move to $\pm0.40$ Å and the depth grows to 40 meV. At $T=0$ the centred root still exists, with $\hbar\Omega=1.93$ meV. The deep-well estimate gives $3\times6.25\times2.090\times10^{-4}/2=1.96\times10^{-3}$ eV, or 1.96 meV.

The centred trial energy is $-12.85$ meV. A displaced trial state at $x_0=0.379$ Å reaches $-30.0$ meV, close to the diagonalized ground energy of $-30.1$ meV. The true lowest excitation is a tunnel splitting of $4.8\times10^{-3}$ meV, about 400 times smaller than the centred $\hbar\Omega$. That frequency is a variational parameter here, not an excitation energy.

On heating, the better trial state switches from displaced to centred at 220 K. This jump is an artefact. The Hamiltonian is even in $x$, so its thermal state is even and has $\langle x\rangle=0$ at every temperature.

## Coupled cells: the root can disappear

Let $N$ cells each have the potential $V$, and add a harmonic coupling with eigenvalue $c_{\mathbf q}\ge0$ at wavevector $\mathbf q$. Set $c_\Gamma=0$, so that a uniform displacement costs only $V$ per cell. For a centred trial state with an independent oscillator $K_{\mathbf q}$ for each $\mathbf q$, the displacement in one cell is a sum of independent Gaussian variables. It is therefore Gaussian, with variance $s=N^{-1}\sum_{\mathbf q}s_{\mathbf q}$, where $s_{\mathbf q}=s(K_{\mathbf q})$, and

$$F_t=\sum_{\mathbf q}\left[F_0(K_{\mathbf q})+\tfrac12(c_{\mathbf q}-K_{\mathbf q})s_{\mathbf q}\right]+N\,U(0,s).$$

In the derivative with respect to $K_{\mathbf q}$ the terms $\pm s_{\mathbf q}/2$ cancel as before, leaving

$$\tfrac12s'_{\mathbf q}\left[c_{\mathbf q}-K_{\mathbf q}-a+3bs\right]=0\ \Rightarrow\ K_{\mathbf q}=c_{\mathbf q}-a+3bs .$$

The soft mode has $K_\Gamma=-a+3bs$, the same form as before, but $s$ is now an average over the whole zone. For an infinite crystal, $N\to\infty$, the average becomes an integral over $\mathbf q$. In three dimensions with $c_{\mathbf q}\propto q^2$ near $\Gamma$, this integral stays finite as $K_\Gamma\to0$: even the classical integrand $1/q^2$ is integrable. A centred solution with $K_\Gamma>0$ therefore exists only if $3bs>a$ when $s$ is evaluated at $K_\Gamma=0$. The guarantee found for the isolated mode is lost in this limit. For finite $N$ the single term $s_\Gamma/N$ still diverges as $K_\Gamma\to0$, so a positive root always exists. Where the infinite crystal has none, that root shrinks towards zero as $N$ grows. A positive $K_\Gamma$ in a finite supercell therefore has to be checked against the size of the cell.

For an infinite lattice with the shallow-well parameters and $c_{\mathbf q}=(c/3)\sum_i(1-\cos q_i)$, whose zone average is $c$, the root at $T=0$ is lost for $c>5.85$ eV/Å$^2$. For $c=8$ eV/Å$^2$ it exists only above 120 K. That temperature marks where the centred solution ends on cooling; a displaced solution may already have the lower free energy above it.

A polar mode in a cubic crystal also has three components. For the isotropic energy $-ar^2/2+br^4/4$, $\langle r^4\rangle=3(3s^2)+6s^2=15s^2$, so $U=-3as/2+15bs^2/4$ and $\partial U/\partial s=\frac32(-a+5bs)$. The three oscillators contribute $-\frac32Ks'$ to the derivative of $F_t$, and the condition becomes $K=-a+5bs$.

## Beside a real material

The shallow well is an illustration and is not fitted to any material. The incipient ferroelectric perovskite SrTiO$_3$, which has a polar soft mode, serves here only as a comparison. With $Z=6$ and a cubic cell edge of 3.9 Å, the isolated mode gives $\varepsilon_{\rm ion}=101$ at $T=0$, 45.5 at 300 K and 39.0 at 400 K. The permittivity of SrTiO$_3$ is roughly 300 at room temperature and exceeds roughly $10^4$ at a few kelvin. The model has the right trend but is far too stiff.

One assumption that real crystals plainly break is the independence of the cells. With all other parameters fixed, the changes at $T=0$ are:

| Model | $K$ (eV/Å$^2$) | $\varepsilon_{\rm ion}$ |
|---|---|---|
| isolated mode | 1.08 | 101 |
| dispersion, $c=2$ eV/Å$^2$ | 0.46 | 240 |
| three components | 1.74 | 63 |
| both | 1.11 | 99 |

Dispersion lowers the zone-averaged spread and softens the mode; the extra components stiffen it. Their near cancellation belongs to this choice of $c$ and is not a general rule. The dispersion used here is short-ranged and leaves out the long-range electric field of the polar mode. That field adds $Z^2e^2/(\varepsilon_0\varepsilon_\infty v)$ to the stiffness of longitudinal waves, where $\varepsilon_\infty$ is the electronic permittivity. For $Z=6$ and $\varepsilon_\infty\approx5$ this is about 20 eV/Å$^2$, much more than $c$. It lowers $s$ and with it $K$. The change can be comparable to the differences in the table, or large enough to remove the centred root altogether. The table therefore shows how sensitive the model is and does not predict a real crystal. Strain, rotations of the oxygen octahedra, higher-order terms and damping are also left out and not sized here.

The table also shows why permittivity is a demanding quantity. $K$ is the difference between $3bs$ (or $5bs$) and $a$, and $\varepsilon_{\rm ion}$ varies as $1/K$. Close to the loss of the root, a small error in $a$, $b$ or $s$ becomes a large relative error in the permittivity. The remaining values at each temperature are in the numerical output.

## Calculated quantities

```
mass 20 u; a = 1.00 eV/A^2; b = 100.0 eV/A^4
minima at +-0.10 A; well depth 2.50 meV
hbar^2/m = 2.0901e-04 eV A^2
bare imaginary phonon energy, modulus 14.46 meV
mode charge 6.0 e; cell edge 3.90 A
self-consistent harmonic (SCH) and diagonalization (diag), one mode:
T=0 K: SCH K=1.0834 eV/A^2, hbar Omega=15.05 meV = 121.4 cm^-1
  rms x: SCH 0.0833 A, diag 0.0879 A; 3bs=2.0834 eV/A^2
  static stiffness diag 0.8580 eV/A^2; SCH/diag = 1.263
  free energy: SCH 3.907 meV, diag 3.538 meV
  ionic permittivity: SCH 101.4, diag 128.0
T=100 K: SCH K=1.4071 eV/A^2, hbar Omega=17.15 meV = 138.3 cm^-1
  rms x: SCH 0.0896 A, diag 0.0982 A; 3bs=2.4071 eV/A^2
  static stiffness diag 1.1115 eV/A^2; SCH/diag = 1.266
  free energy: SCH 2.480 meV, diag 1.713 meV
  ionic permittivity: SCH 78.0, diag 98.8
T=300 K: SCH K=2.4133 eV/A^2, hbar Omega=22.46 meV = 181.1 cm^-1
  rms x: SCH 0.1067 A, diag 0.1186 A; 3bs=3.4133 eV/A^2
  static stiffness diag 1.9300 eV/A^2; SCH/diag = 1.250
  free energy: SCH -12.538 meV, diag -14.606 meV
  ionic permittivity: SCH 45.5, diag 56.9
T=400 K: SCH K=2.8188 eV/A^2, hbar Omega=24.27 meV = 195.8 cm^-1
  rms x: SCH 0.1128 A, diag 0.1253 A; 3bs=3.8188 eV/A^2
  static stiffness diag 2.2688 eV/A^2; SCH/diag = 1.242
  free energy: SCH -23.533 meV, diag -26.166 meV
  ionic permittivity: SCH 39.0, diag 48.4
first excitation energy, diag: 13.20 meV
classical formula at 300 K: K = 2.3294 eV/A^2
T=0 displaced states need b <= 25.10 eV/A^4
contrast well: minima +-0.40 A, b = 6.25 eV/A^4, depth 40.0 meV
  centred SCH, T=0: hbar Omega 1.925 meV, energy -12.85 meV
  displaced SCH, T=0: x0 0.3792 A, hbar Omega 19.38 meV, energy -30.04 meV
  diag: ground energy -30.13 meV, tunnel splitting 4.823e-03 meV
  SCH switches displaced -> centred at 220.3 K (artefact)
neglected effects; mean intercell stiffness c = 2.0 eV/A^2:
  T=0 K, dispersion: K=0.4581 eV/A^2, hbar Omega=9.78 meV, permittivity 239.7
  T=0 K, three components: K=1.7400 eV/A^2, hbar Omega=19.07 meV, permittivity 63.1
  T=0 K, both: K=1.1106 eV/A^2, hbar Omega=15.24 meV, permittivity 98.9
  T=300 K, dispersion: K=1.5314 eV/A^2, hbar Omega=17.89 meV, permittivity 71.7
  T=300 K, three components: K=3.2764 eV/A^2, hbar Omega=26.17 meV, permittivity 33.5
  T=300 K, both: K=2.3876 eV/A^2, hbar Omega=22.34 meV, permittivity 46.0
one component: centred root at T=0 lost for c > 5.85 eV/A^2
for c = 8.0 eV/A^2 centred root exists only above 119.9 K
```
